# Reducing Rotation Representations under the Octahedral Group and Its Double Group: a program that tests the result

```python
# Result under test: under the cubic rotation group O and its double group,
#   D^3 = A2 + T1 + T2   and   D^(5/2) = Gamma7 + Gamma8.
# D^j is the spin-j rotation representation, exp(-i angle axis.J).
# G6, G7, G8 denote Gamma6, Gamma7, Gamma8; Ebar is the rotation by 2 pi.
# The cubic field is H = B4 (O40 + 5 O44), with energies in meV.
import numpy as np
from scipy import constants

IRREPS = ["A1", "A2", "E", "T1", "T2", "G6", "G7", "G8"]
CLASSES = ["E", "Ebar", "C3", "EbarC3", "C4", "EbarC4", "C2", "C2'"]
# Each class: rotation angle in degrees and parity of the axis permutation.
KEYS = [(0, 1), (360, 1), (120, 1), (240, 1),
        (90, -1), (270, -1), (180, 1), (180, -1)]
SIZES = np.array([1, 1, 8, 8, 6, 6, 6, 12])
r2 = np.sqrt(2)
TABLE = np.array([
    [1, 1, 1, 1, 1, 1, 1, 1],
    [1, 1, 1, 1, -1, -1, 1, -1],
    [2, 2, -1, -1, 0, 0, 2, 0],
    [3, 3, 0, 0, 1, 1, -1, -1],
    [3, 3, 0, 0, -1, -1, -1, 1],
    [2, -2, 1, -1, r2, -r2, 0, 0],
    [2, -2, 1, -1, -r2, r2, 0, 0],
    [4, -4, -1, 1, 0, 0, 0, 0]])
DIMS = np.rint(TABLE[:, 0]).astype(int)


def spin_matrices(j):
    m = j - np.arange(int(round(2 * j + 1)))
    raising = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    return np.array([(raising + raising.T) / 2,
                     (raising - raising.T) / 2j, np.diag(m)])


def rotation(j, axis, angle):
    values, vectors = np.linalg.eigh(
        np.einsum("k,kab->ab", axis, spin_matrices(j)))
    return (vectors * np.exp(-1j * angle * values)) @ vectors.conj().T


def character(j, degrees):
    if degrees == 0:
        return 2 * j + 1
    if degrees == 360:
        return (-1) ** int(round(2 * j)) * (2 * j + 1)
    half = np.radians(degrees) / 2
    return np.sin((2 * j + 1) * half) / np.sin(half)


def reduce_characters(chi):
    n = TABLE @ (SIZES * chi) / 48
    assert np.allclose(n, np.rint(n), atol=1e-9)
    return np.rint(n).astype(int)


def multiplicities(j):
    return reduce_characters(np.array([character(j, k[0]) for k in KEYS]))


def name(n):
    return " + ".join((str(c) if c > 1 else "") + g
                      for c, g in zip(n, IRREPS) if c)


# Generate the double group from a fourfold and a threefold rotation.
generators = [rotation(0.5, np.array([0, 0, 1]), np.pi / 2),
              rotation(0.5, np.ones(3) / np.sqrt(3), 2 * np.pi / 3)]
elements = [np.eye(2, dtype=complex)]
for g in elements:
    for s in generators:
        new = g @ s
        if min(np.abs(new - old).max() for old in elements) > 1e-8:
            elements.append(new)
            assert len(elements) <= 48
U = np.array(elements)
assert len(U) == 48
products = np.einsum("aij,bjk->abik", U, U)
distance = np.abs(products[:, :, None] - U).sum(axis=(-1, -2))
assert distance.min(axis=2).max() < 1e-8
MULT = distance.argmin(axis=2)
INVERSE = np.array([np.where(row == 0)[0][0] for row in MULT])

# Axis, angle and ordinary 3 by 3 rotation of every element.
sigma = 2 * spin_matrices(0.5)
axes, angles, R = [], [], []
for u in U:
    vector = np.array([(1j * np.trace(s @ u) / 2).real for s in sigma])
    length = np.linalg.norm(vector)
    axes.append(vector / length if length > 1e-8 else np.array([0, 0, 1]))
    angles.append(2 * np.arctan2(length, np.trace(u).real / 2))
    R.append([[np.trace(a @ u @ b @ u.conj().T).real / 2
               for b in sigma] for a in sigma])
R = np.array(R)
permutation = np.rint(np.abs(R))
assert np.allclose(np.abs(R), permutation, atol=1e-9)
parity = np.rint(np.linalg.det(permutation)).astype(int)
class_of = np.array([KEYS.index((int(round(np.degrees(a))), int(p)))
                     for a, p in zip(angles, parity)])

# Conjugacy classes found by multiplication must match the class list.
found = {frozenset(int(MULT[MULT[h, g], INVERSE[h]]) for h in range(48))
         for g in range(48)}
assert len(found) == 8
for members in found:
    labels = {int(class_of[g]) for g in members}
    assert len(labels) == 1 and len(members) == SIZES[labels.pop()]

# Characters from explicit representations must match the table.
e_char = np.trace(permutation, axis1=1, axis2=2) - 1
t1_char = np.trace(R, axis1=1, axis2=2)
g6_char = np.trace(U, axis1=1, axis2=2).real
CHI = np.array([np.ones(48), parity, e_char, t1_char, parity * t1_char,
                g6_char, parity * g6_char, e_char * g6_char])
assert np.allclose(CHI, TABLE[:, class_of], atol=1e-9)
assert np.allclose(CHI @ CHI.T / 48, np.eye(8), atol=1e-9)
assert np.sum(DIMS ** 2) == 48

# Test reductions by projector ranks and by invariant-operator spectra.
rng = np.random.default_rng(7)
projectors, matrices = {}, {}
for twice_j in range(16):
    j = twice_j / 2
    size = twice_j + 1
    D = np.array([rotation(j, n, a) for n, a in zip(axes, angles)])
    assert np.allclose(np.einsum("aij,bjk->abik", D, D), D[MULT], atol=1e-8)
    traces = np.trace(D, axis1=1, axis2=2)
    formula = np.array([character(j, k[0]) for k in KEYS])
    assert np.allclose(traces, formula[class_of], atol=1e-8)
    n = multiplicities(j)
    P = np.einsum("r,rg,gab->rab", DIMS / 48, CHI, D)
    for i in range(8):
        assert np.allclose(P[i] @ P[i], P[i], atol=1e-8)
        assert np.linalg.matrix_rank(P[i], tol=1e-6) == n[i] * DIMS[i]
    X = rng.normal(size=(size, size)) + 1j * rng.normal(size=(size, size))
    X = X + X.conj().T
    average = np.mean(D @ X @ D.conj().transpose(0, 2, 1), axis=0)
    levels = np.linalg.eigvalsh(average)
    cuts = np.where(np.diff(levels) > 1e-7)[0] + 1
    degeneracies = sorted(len(x) for x in np.split(levels, cuts))
    assert degeneracies == sorted(np.repeat(DIMS, n).tolist())
    assert np.sum(n ** 2) == sum(multiplicities(k)[0]
                                 for k in range(twice_j + 1))
    # Explicit sums over m test the rule for raising j by 12.
    m_high = np.arange(-(j + 12), j + 12.5)
    sums = np.array([np.cos(m_high * np.radians(k[0])).sum() for k in KEYS])
    same_kind = (np.arange(8) >= 5) == bool(twice_j % 2)
    assert np.array_equal(reduce_characters(sums), n + DIMS * same_kind)
    projectors[j], matrices[j] = P, D

assert name(multiplicities(3)) == "A2 + T1 + T2"
assert name(multiplicities(2.5)) == "G7 + G8"


# Rotate explicit cubic polynomials and compare their characters.
def f_functions(points):
    x, y, z = points.T
    q = x * x + y * y + z * z
    return {"A2": np.array([x * y * z]).T,
            "T1": np.array([c * (5 * c * c - 3 * q) for c in (x, y, z)]).T,
            "T2": np.array([x * (y * y - z * z), y * (z * z - x * x),
                            z * (x * x - y * y)]).T}


points = rng.normal(size=(30, 3))
original = f_functions(points)
for g in range(48):
    rotated = f_functions(points @ R[g])
    for label, F in original.items():
        M = np.linalg.lstsq(F, rotated[label], rcond=None)[0]
        assert np.allclose(F @ M, rotated[label], atol=1e-8)
        assert abs(np.trace(M) - CHI[IRREPS.index(label), g]) < 1e-8

# The Gamma7 projector must equal the projector on the stated states.
s5 = np.sqrt(5)
states = np.array([[1, 0, 0, 0, -s5, 0], [0, -s5, 0, 0, 0, 1]]) / np.sqrt(6)
P7 = projectors[2.5][IRREPS.index("G7")]
assert np.allclose(P7, states.T @ states, atol=1e-9)

# Cubic crystal field, in Cartesian form and in Stevens form.
B4 = 0.05


def cubic_levels(j):
    J = spin_matrices(j)
    X = j * (j + 1)
    one = np.eye(len(J[0]))
    fourth = sum(np.linalg.matrix_power(a, 4) for a in J)
    operator = 20 * (fourth - X * (3 * X - 1) / 5 * one)
    z2 = J[2] @ J[2]
    O40 = (35 * z2 @ z2 - (30 * X - 25) * z2 + (3 * X * X - 6 * X) * one)
    up = J[0] + 1j * J[1]
    up4 = np.linalg.matrix_power(up, 4)
    O44 = (up4 + up4.conj().T) / 2
    assert np.allclose(operator, O40 + 5 * O44, atol=1e-7)
    D = matrices[j]
    assert np.allclose(D @ operator, operator @ D, atol=1e-7)
    result = {}
    for i, count in enumerate(multiplicities(j)):
        if count:
            P = projectors[j][i]
            value = np.trace(P @ operator).real / DIMS[i]
            assert np.allclose(operator @ P, value * P, atol=1e-7)
            result[IRREPS[i]] = value
    spectrum = sorted(v for g, v in result.items()
                      for _ in range(DIMS[IRREPS.index(g)]))
    assert np.allclose(np.linalg.eigvalsh(operator), spectrum, atol=1e-7)
    return result


f_levels = cubic_levels(3)
j_levels = cubic_levels(2.5)
assert len({round(v, 5) for v in f_levels.values()}) == 3
assert len({round(v, 5) for v in j_levels.values()}) == 2

print("Double group order:", len(U), " classes:", len(found))
print("Class: size, angle (deg), chi l=3, chi j=5/2")
for label, key, size in zip(CLASSES, KEYS, SIZES):
    a = round(float(character(3, key[0])), 4) + 0.0
    b = round(float(character(2.5, key[0])), 4) + 0.0
    print(f"  {label:7s} {size:3d} {key[0]:4d} {a:8.4f} {b:8.4f}")
print("Character table, classes in the same order:")
for label, row in zip(IRREPS, TABLE):
    print(f"  {label}: " + " ".join(f"{x:7.4f}" for x in row))
print("Reductions:")
for twice_j in list(range(0, 13, 2)) + list(range(1, 16, 2)):
    label = str(twice_j // 2) if twice_j % 2 == 0 else f"{twice_j}/2"
    print(f"  j = {label}: {name(multiplicities(twice_j / 2))}")
for label, j in (("l = 3", 3), ("j = 5/2", 2.5)):
    count = int(np.sum(multiplicities(j) ** 2))
    print(f"Invariant operators, {label}: {count}")
print(f"Gamma7 weight on m = 5/2: {P7[0, 0].real:.6f}")
print(f"Gamma7 weight on m = -3/2: {P7[4, 4].real:.6f}")
print(f"Model B4 = {B4:.3f} meV")
for title, result in (("l = 3", f_levels), ("J = 5/2", j_levels)):
    for label, value in result.items():
        print(f"{title} {label}: E/B4 = {value:.3f}, E = {B4*value:.3f} meV")
gap = B4 * (j_levels["G8"] - j_levels["G7"])
kelvin = gap * 1e-3 * constants.e / constants.k
print(f"J = 5/2 splitting G8 - G7 = {gap:.3f} meV")
print(f"J = 5/2 splitting / k_B = {kelvin:.2f} K")
print("all good")
```

Printed output:

```
Double group order: 48  classes: 8
Class: size, angle (deg), chi l=3, chi j=5/2
  E         1    0   7.0000   6.0000
  Ebar      1  360   7.0000  -6.0000
  C3        8  120   1.0000   0.0000
  EbarC3    8  240   1.0000   0.0000
  C4        6   90  -1.0000  -1.4142
  EbarC4    6  270  -1.0000   1.4142
  C2        6  180  -1.0000   0.0000
  C2'      12  180  -1.0000   0.0000
Character table, classes in the same order:
  A1:  1.0000  1.0000  1.0000  1.0000  1.0000  1.0000  1.0000  1.0000
  A2:  1.0000  1.0000  1.0000  1.0000 -1.0000 -1.0000  1.0000 -1.0000
  E:  2.0000  2.0000 -1.0000 -1.0000  0.0000  0.0000  2.0000  0.0000
  T1:  3.0000  3.0000  0.0000  0.0000  1.0000  1.0000 -1.0000 -1.0000
  T2:  3.0000  3.0000  0.0000  0.0000 -1.0000 -1.0000 -1.0000  1.0000
  G6:  2.0000 -2.0000  1.0000 -1.0000  1.4142 -1.4142  0.0000  0.0000
  G7:  2.0000 -2.0000  1.0000 -1.0000 -1.4142  1.4142  0.0000  0.0000
  G8:  4.0000 -4.0000 -1.0000  1.0000  0.0000  0.0000  0.0000  0.0000
Reductions:
  j = 0: A1
  j = 1: T1
  j = 2: E + T2
  j = 3: A2 + T1 + T2
  j = 4: A1 + E + T1 + T2
  j = 5: E + 2T1 + T2
  j = 6: A1 + A2 + E + T1 + 2T2
  j = 1/2: G6
  j = 3/2: G8
  j = 5/2: G7 + G8
  j = 7/2: G6 + G7 + G8
  j = 9/2: G6 + 2G8
  j = 11/2: G6 + G7 + 2G8
  j = 13/2: G6 + 2G7 + 2G8
  j = 15/2: G6 + G7 + 3G8
Invariant operators, l = 3: 3
Invariant operators, j = 5/2: 2
Gamma7 weight on m = 5/2: 0.166667
Gamma7 weight on m = -3/2: 0.833333
Model B4 = 0.050 meV
l = 3 A2: E/B4 = -720.000, E = -36.000 meV
l = 3 T1: E/B4 = 360.000, E = 18.000 meV
l = 3 T2: E/B4 = -120.000, E = -6.000 meV
J = 5/2 G7: E/B4 = -240.000, E = -12.000 meV
J = 5/2 G8: E/B4 = 120.000, E = 6.000 meV
J = 5/2 splitting G8 - G7 = 18.000 meV
J = 5/2 splitting / k_B = 208.88 K
all good
```
